# Darwin-like term and the ground level of a two-band harmonic well: verification in Python

```python
"""Two-band model in a common harmonic potential: ground-level correction.

Claim: E0 = hw/2 + (1/16) alpha hw^2 + (7/128) alpha^2 hw^3 + ...
whereas the nonparabolic dispersion alone gives -3/16 at first order.
hw    : oscillator quantum; gap: band gap; alpha = 1/gap
ratio : alpha*hw = hw/gap, the only parameter in oscillator units
Oscillator units: energy hw, length sqrt(hbar/(m w)), momentum hbar/length.
The levels are resonances, because the valence band rises with the potential.
They are found by complex scaling x -> x exp(i angle), with angle < 0.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad


def oscillator_matrices(size):
    """Potential x^2/2, kinetic p^2/2 and momentum p in oscillator states."""
    lower = np.diag(np.sqrt(np.arange(1, size + 2)), 1)
    x = (lower + lower.T) / np.sqrt(2)
    p = 1j * (lower.T - lower) / np.sqrt(2)
    cut = slice(0, size)
    return (x @ x / 2)[cut, cut], (p @ p / 2)[cut, cut], p[cut, cut]


def hamiltonian(ratio, angle=0.0, size=60, valence=((1, 1, 1),),
                transverse=0.0, bare=0.0):
    """Full multiband matrix.

    valence: (gap in units of main gap, share of 1/m, factor on potential)
    transverse: in-plane kinetic energy; bare: share of 1/m from free mass
    """
    v, kin, p = oscillator_matrices(size)
    v = v * np.exp(2j * angle)
    kin = kin * np.exp(-2j * angle)
    p = p * np.exp(-1j * angle)
    one = np.eye(size)
    count = 1 + len(valence)
    blocks = [[np.zeros((size, size), complex) for _ in range(count)]
              for _ in range(count)]
    free = bare * (kin + transverse * one)
    blocks[0][0] = v + free
    k = np.sqrt(2 * transverse)
    for i, (gap_factor, share, factor) in enumerate(valence, start=1):
        coupling = np.sqrt(share * gap_factor / (2 * ratio))
        blocks[i][i] = factor * v - gap_factor / ratio * one + free
        blocks[0][i] = coupling * (p - 1j * k * one)
        blocks[i][0] = coupling * (p + 1j * k * one)
    return np.block(blocks)


def level(n, ratio, **options):
    values = np.linalg.eigvals(hamiltonian(ratio, **options))
    target = n + 0.5 + options.get("transverse", 0.0)
    return values[np.argmin(abs(values - target))]


def dispersion_only_level(n, ratio, size=60):
    """One band: exact nonparabolic dispersion plus the potential."""
    v, _, p = oscillator_matrices(size)
    momenta, states = np.linalg.eigh(p)
    t = momenta**2 / 2
    band = 2 * t / (1 + np.sqrt(1 + 4 * ratio * t))
    matrix = v + (states * band) @ states.conj().T
    return np.linalg.eigvalsh(matrix)[n]


def first_order(energy, unperturbed, step=1e-3):
    """Slope of energy(ratio) at zero, with the next order removed."""
    slope = [(np.real(energy(r)) - unperturbed) / r for r in (step, 2 * step)]
    return 2 * slope[0] - slope[1]


def amplitude_series(factor, orders):
    """Exact series from the equation for the ratio of the two amplitudes."""
    x = sp.symbols("x")
    w, e = [x], [sp.Rational(1, 2)]
    for k in range(1, orders + 1):
        source = sum((w[i] * w[k - i] for i in range(1, k)), sp.Integer(0))
        for i in range(k):
            for j in range(k - i):
                m = k - 1 - i - j
                local = e[m] - (factor * x**2 / 2 if m == 0 else 0)
                source += w[i] * w[j] * local
        poly = sp.Poly(sp.expand(source), x)
        a, new = sp.Integer(0), sp.Integer(0)
        for m in range(poly.degree() // 2, 0, -1):
            a = ((2 * m + 1) * a - poly.coeff_monomial(x**(2 * m))) / 2
            new += a * x**(2 * m - 1)
        w.append(new)
        e.append((a - poly.coeff_monomial(1)) / 2)
    return e, w


# Operator identity behind the Darwin-like term, for any potential.
x = sp.symbols("x")
V, f = sp.Function("V")(x), sp.Function("f")(x)
sandwich = -sp.diff(V * sp.diff(f, x), x)
symmetric = -(sp.diff(V * f, x, 2) + V * sp.diff(f, x, 2)) / 2
assert sp.simplify(sp.expand(sandwich - symmetric
                             - sp.diff(V, x, 2) * f / 2)) == 0

# First-order coefficients from diagonalization, three lowest levels.
# At these tiny ratios the finite basis never reaches the valence band.
full, scalar = [], []
for n in range(3):
    full.append(first_order(lambda r: level(n, r), n + 0.5))
    scalar.append(first_order(lambda r: dispersion_only_level(n, r), n + 0.5))
    kinetic_part = -3 / 16 * (2 * n * n + 2 * n + 1)
    assert abs(scalar[n] - kinetic_part) < 1e-3
    assert abs(full[n] - (kinetic_part + 1 / 4)) < 1e-3

# Exact series, and its dependence on the potential felt by the valence band.
series, amplitudes = amplitude_series(1, 4)
assert series[1] == sp.Rational(1, 16) and series[2] == sp.Rational(7, 128)
assert sp.expand(amplitudes[1] - x / 8 - x**3 / 4) == 0
other = {}
for factor in (-1, 0):
    expected = (3 * factor - 2) / 16
    other[factor] = first_order(
        lambda r: level(0, r, valence=((1, 1, factor),)), 0.5)
    assert abs(other[factor] - expected) < 1e-3
    assert abs(float(amplitude_series(factor, 1)[0][1]) - expected) < 1e-12

# The remainder of the series must be of the size of its next term.
small = 0.02
partial = sum(float(series[k]) * small**k for k in range(4))
remainder = level(0, small, angle=-0.2, size=120).real - partial
assert 0.5 < remainder / (float(series[4]) * small**4) < 2

# Weight of the valence component in the ground level.
values, vectors = np.linalg.eigh(hamiltonian(1e-3))
ground = vectors[:, np.argmin(abs(values - 0.5))]
weight_slope = np.sum(abs(ground[60:])**2) / 1e-3
assert abs(weight_slope - 1 / 4) < 2e-3

# Worked example: round parameters of a narrow-gap III-V parabolic well.
gap_eV, mass, quantum_meV = 0.40, 0.025, 40.0
permittivity, split_off_eV = 15.0, 0.40
sheet_density_cm2 = 1e10
polaron_coupling, phonon_meV = 0.05, 30.0
ratio = quantum_meV / (1000 * gap_eV)
scale = ratio * quantum_meV
resonance = level(0, ratio, angle=-0.2, size=120)
second_angle = level(0, ratio, angle=-0.3, size=120)
excited = level(1, ratio, angle=-0.2, size=120)
width = -2 * resonance.imag
assert width > 0 and abs(resonance - second_angle) < 0.02 * width

# Tunnelling estimate through the gap, compared with the resonance width.
e0 = resonance.real
inner, outer = np.sqrt(2 * e0), np.sqrt(2 * (e0 + 1 / ratio))


def decay_rate(position):
    u = position**2 / 2 - e0
    return np.sqrt(max(2 * u * (1 - ratio * u), 0.0))


exponent = 2 * quad(decay_rate, inner, outer, limit=200)[0]
width_estimate = np.sqrt(np.pi / np.e) / np.pi * np.exp(-exponent)
assert 0.5 < width_estimate / width < 2

# Neglected effects, each first-order formula tested by diagonalization.
weights = np.array([2 / 3, 1 / 3 / (1 + split_off_eV / gap_eV)])
shares = weights / weights.sum()
gap_factors = np.array([1.0, 1 + split_off_eV / gap_eV])
three_band = tuple((g, s, 1) for g, s in zip(gap_factors, shares))
split_coefficient = first_order(lambda r: level(0, r, valence=three_band), 0.5)
assert abs(split_coefficient - np.sum(shares / gap_factors) / 16) < 1e-3

bare_coefficient = first_order(
    lambda r: level(0, r, valence=((1, 1 - mass, 1),), bare=mass), 0.5)
bare_formula = -3 / 16 * (1 - mass)**2 + (1 - mass) / 4
assert abs(bare_coefficient - bare_formula) < 1e-3

t = 0.3
moving = first_order(lambda r: level(0, r, transverse=t), 0.5 + t)
assert abs(moving - (1 / 16 - t / 2 - t**2)) < 1e-3

# Laboratory quantities, in SI units unless the name ends in meV.
hw = quantum_meV * 1e-3 * const.e
m_si = mass * const.m_e
length = const.hbar / np.sqrt(m_si * hw)
field = hw / (const.e * length)
eps = permittivity * const.epsilon_0
donors = eps * m_si * (hw / const.hbar)**2 / const.e**2
width_J = width * hw
hartree_meV = 1e3 * const.e * sheet_density_cm2 * 1e4 * length / (2 * eps)
spacing_meV = (excited.real - resonance.real) * quantum_meV

print("First-order coefficients, units of alpha*(hbar omega)^2")
for n in range(3):
    print(f" level {n}: dispersion only {scalar[n]:.5f}, two-band {full[n]:.5f}")
print(f" valence band feels no potential: {other[0]:.5f}")
print(f" valence band feels opposite potential: {other[-1]:.5f}")
print("Exact series coefficients e1..e4:", *series[1:])
print(f"Series remainder / next term at ratio {small}: "
      f"{remainder / (float(series[4]) * small**4):.3f}")
print(f"Valence weight / (alpha hbar omega): {weight_slope:.4f}")
print("Worked example")
print(f" gap: {gap_eV:.2f} eV")
print(f" mass: {mass:.3f} electron masses")
print(f" oscillator quantum: {quantum_meV:.1f} meV")
print(f" alpha: {1 / gap_eV:.2f} 1/eV")
print(f" alpha*hbar*omega: {ratio:.3f}")
print(f" alpha*(hbar omega)^2: {scale:.3f} meV")
print(f" dispersion-only first-order shift: {-3 / 16 * scale:.3f} meV")
print(f" Darwin-like shift: {scale / 4:.3f} meV")
print(f" total first-order shift: {float(series[1]) * scale:.3f} meV")
print(f" second-order shift: {float(series[2]) * ratio * scale:.4f} meV")
print(f" parabolic ground level: {quantum_meV / 2:.3f} meV")
print(f" full resonance energy: {e0 * quantum_meV:.4f} meV")
print(f" full shift: {(e0 - 0.5) * quantum_meV:.4f} meV")
print(f" spacing to next level: {spacing_meV:.3f} meV")
print(f" oscillator length: {length * 1e9:.2f} nm")
print(f" field at one oscillator length: {field * 1e-8:.4f} MV/cm")
print(f" relative permittivity (rough): {permittivity:.1f}")
print(f" donor density for this curvature: {donors * 1e-6:.2e} cm^-3")
print("Neglected effects and limits")
print(f" forbidden region: {inner * length * 1e9:.1f} to "
      f"{outer * length * 1e9:.1f} nm")
print(f" tunnelling exponent: {exponent:.3f}")
print(f" resonance width: {width * quantum_meV * 1e6:.1f} neV")
print(f" width from tunnelling estimate: "
      f"{width_estimate * quantum_meV * 1e6:.1f} neV")
print(f" lifetime: {const.hbar / width_J * 1e9:.2f} ns")
print(f" split-off energy (rough): {split_off_eV:.2f} eV")
print(f" coefficient with split-off band: {split_coefficient:.5f}")
print(f" coefficient with bare-electron term: {bare_coefficient:.5f}")
for kelvin in (77, 300):
    thermal = const.k * kelvin / const.e * 1e3
    print(f" {kelvin} K: kT {thermal:.2f} meV, in-plane cross shift "
          f"{-ratio * thermal / 2:.3f} meV")
    print(f" {kelvin} K: Boltzmann factor of next level "
          f"{np.exp(-spacing_meV / thermal):.2e}")
print(f" electron sheet density: {sheet_density_cm2:.1e} cm^-2")
print(f" its electrostatic energy scale: {hartree_meV:.3f} meV")
print(f" polaron coupling {polaron_coupling:.2f}, phonon {phonon_meV:.0f} meV "
      f"(rough)")
print(f" polaron shift scale: {-polaron_coupling * phonon_meV:.2f} meV")
print("success")
```

It prints:

```
First-order coefficients, units of alpha*(hbar omega)^2
 level 0: dispersion only -0.18750, two-band 0.06250
 level 1: dispersion only -0.93749, two-band -0.68750
 level 2: dispersion only -2.43744, two-band -2.18747
 valence band feels no potential: -0.12500
 valence band feels opposite potential: -0.31250
Exact series coefficients e1..e4: 1/16 7/128 95/1024 7611/32768
Series remainder / next term at ratio 0.02: 1.072
Valence weight / (alpha hbar omega): 0.2501
Worked example
 gap: 0.40 eV
 mass: 0.025 electron masses
 oscillator quantum: 40.0 meV
 alpha: 2.50 1/eV
 alpha*hbar*omega: 0.100
 alpha*(hbar omega)^2: 4.000 meV
 dispersion-only first-order shift: -0.750 meV
 Darwin-like shift: 1.000 meV
 total first-order shift: 0.250 meV
 second-order shift: 0.0219 meV
 parabolic ground level: 20.000 meV
 full resonance energy: 20.2771 meV
 full shift: 0.2771 meV
 spacing to next level: 37.401 meV
 oscillator length: 8.73 nm
 field at one oscillator length: 0.0458 MV/cm
 relative permittivity (rough): 15.0
 donor density for this curvature: 4.35e+17 cm^-3
Neglected effects and limits
 forbidden region: 8.8 to 40.0 nm
 tunnelling exponent: 11.884
 resonance width: 88.6 neV
 width from tunnelling estimate: 94.5 neV
 lifetime: 7.43 ns
 split-off energy (rough): 0.40 eV
 coefficient with split-off band: 0.05625
 coefficient with bare-electron term: 0.06551
 77 K: kT 6.64 meV, in-plane cross shift -0.332 meV
 77 K: Boltzmann factor of next level 3.56e-03
 300 K: kT 25.85 meV, in-plane cross shift -1.293 meV
 300 K: Boltzmann factor of next level 2.35e-01
 electron sheet density: 1.0e+10 cm^-2
 its electrostatic energy scale: 0.527 meV
 polaron coupling 0.05, phonon 30 meV (rough)
 polaron shift scale: -1.50 meV
success
```
